## Third-order pressure of a unitary K–Dy mixture

**Question.** I have a uniform mixture of $^{40}$K (mass 40 amu) and $^{161}$Dy (mass 161 amu), a mass ratio of 4.0. Each species is a fermion in a single spin state. The model has a zero-range K–Dy interaction with infinite scattering length, no interaction within a species and no three-body resonance. The temperature is 5 × 10⁻⁷ K, and the fugacities are $z_K=$ 0.25 and $z_D=$ 0.20. What are the two mixed third-order coefficients in

$$\frac{P}{k_BT}=\frac{\ln\Xi}{V}=\text{(free gases)}+C_{KD}z_Kz_D+C_{DDK}z_D^2z_K+C_{KKD}z_K^2z_D+\dots$$

and what is the pressure through third order?

---

**Answer.** Put the atoms in an auxiliary harmonic trap, find the three-body levels, sum them, and then remove the trap.

### 1. From the trap to the uniform gas

Let $a$ be the species that occurs twice and $b$ the other one. Both feel an isotropic trap of frequency $\omega$, and $x=\hbar\omega/k_BT$. One atom, or the centre of mass of any cluster, has the partition function $Z_1=[2\sinh(x/2)]^{-3}$.

Expanding $\ln\Xi$ gives the coefficient of $z_a^2z_b$ as $Z_{aab}-Z_aZ_{ab}-Z_{aa}Z_b+Z_a^2Z_b$. It vanishes without interaction. With $\Delta$ for "interacting minus free", it equals $Z_1B_{aab}(x)$, where

$$B_{aab}(x)=\frac{\Delta Z_{aab}}{Z_1}-\Delta Z_{ab}.$$

For a pair, unitarity replaces the s-wave relative levels $(2q+\tfrac32)\hbar\omega$ by $(2q+\tfrac12)\hbar\omega$, $q=0,1,\dots$, so $\Delta Z_{ab}=Z_1/[2\cosh(x/2)]$.

As $x\to0$ the trapped gas is locally uniform, with fugacities $z_ie^{-m_i\omega^2r^2/2k_BT}$. Integrating the uniform term over space gives

$$C_{aab}\left(\frac{2\pi k_BT}{M\omega^2}\right)^{3/2}=\left(\frac{k_BT}{\hbar\omega}\right)^3B_{aab}(0),\qquad M=2m_a+m_b.$$

With $\lambda_M=h/\sqrt{2\pi Mk_BT}$ this reads

$$C_{aab}=\frac{B_{aab}(0)}{\lambda_{2m_a+m_b}^3},\qquad C_{ab}=\frac{1}{2\lambda_{m_a+m_b}^3}.$$

The second formula follows in the same way from the pair result.

### 2. Three-body levels

The relative motion has six mass-scaled coordinates with hyperradius $R$. The unitary contact condition, $\psi\propto1/r+O(r)$ at small $a$–$b$ distance $r$, contains no length, so $\psi=R^{-2}F(R)\Phi(\Omega)$ separates. If the hyperangular Laplacian has eigenvalue $4-s^2$, then, with $\mu$ the mass used in the scaling,

$$-\frac{\hbar^2}{2\mu}\left(F''+\frac{F'}{R}-\frac{s^2}{R^2}F\right)+\frac{\mu\omega^2R^2}{2}F=EF.$$

This is a two-dimensional oscillator with angular momentum $s$. Without a three-body resonance $F\propto R^s$ at the origin, and $E=(1+s+2q)\hbar\omega$.

### 3. Equation for $s$

The exponent $s$ follows from the free-space solution at zero energy, $\psi\propto R^{s-2}$. Define the mass angle by

$$\sin\nu=\frac{m_a}{m_a+m_b}.$$

Let $\mathbf k_1,\mathbf k_2$ be the wavevectors of the identical atoms, with zero total momentum. The kinetic energy is proportional to $k_1^2+k_2^2+2\sin\nu\,\mathbf k_1\cdot\mathbf k_2$. The contacts act as sources, and antisymmetry gives

$$\tilde\psi=\frac{D(\mathbf k_2)-D(\mathbf k_1)}{k_1^2+k_2^2+2\sin\nu\,\mathbf k_1\cdot\mathbf k_2}.$$

At fixed $\mathbf k_2=\mathbf k$ the denominator is $\kappa^2+k^2\cos^2\nu$, with $\boldsymbol\kappa=\mathbf k_1+\mathbf k\sin\nu$. The first term therefore transforms to $D(\mathbf k)\,e^{-kr\cos\nu}/(4\pi r)$. The part of order $r^0$ must vanish in total:

$$k\cos\nu\,D(\mathbf k)+\frac1{2\pi^2}\int d^3k'\,\frac{D(\mathbf k')}{k^2+k'^2+2\sin\nu\,\mathbf k\cdot\mathbf k'}=0.$$

Scaling requires $D=k^{-s-2}Y_{lm}$. The radial integral is, for $|s|<1$,

$$\int_0^\infty\frac{t^{-s}\,dt}{1+t^2+2t\cos\gamma}=\frac{\pi\sin s\gamma}{\sin\gamma\,\sin\pi s}.$$

For larger $s$ the transform of a growing power is defined by analytic continuation. With $\cos\gamma=u\sin\nu$, where $u$ is the cosine of the angle between $\mathbf k$ and $\mathbf k'$, the condition becomes $\Lambda_l(s)=0$:

$$\Lambda_l(s)=\cos\nu+\frac1{\sin\nu}\int_{\pi/2-\nu}^{\pi/2+\nu}d\gamma\;P_l\!\left(\frac{\cos\gamma}{\sin\nu}\right)\frac{\sin s\gamma}{\sin\pi s}.$$

For $l=0$ this is $\cos\nu+\sin(\nu s)/[s\sin\nu\cos(\pi s/2)]$. For Dy–Dy–K the lowest physical roots are $s=$ 1.443 for $l=1$ and $s=$ 2.695 for $l=0$.

### 4. Summing the level differences

Three lists of $s$ enter for each $l$, each with weight $2l+1$:

- interacting trio: the physical roots of $\Lambda_l$;
- free trio states that feel the contact: $s=l+2+2n$, $n=0,1,\dots$;
- the subtraction $\Delta Z_{ab}$: a unitary pair plus an atom, $s=l+1+2n$, minus a free pair plus an atom, $s=l+2+2n$.

A root is spurious if antisymmetrisation makes $\psi$ vanish. Its unsymmetrised part is then a regular free solution, so $s=l+2+2n$, and the same state is missing from the free trio list. The root $s=2$ at $l=0$ is of this kind. Adding such an $s$ to both trio lists changes nothing. The free lists then cancel:

$$B_{aab}(x)=\frac1{2\sinh x}\sum_l(2l+1)\sum_n\left(e^{-xu_{ln}}-e^{-xv_{ln}}\right),$$

where $u_{ln}$ are all positive roots of $\Lambda_l$ and $v_{ln}=l+1+2n$.

The $v_{ln}$ are the positive poles of $\Lambda_l$. At integer $s$ the integral over $\gamma$ becomes that of $P_l(u)$ times a polynomial of degree $s-1$ and parity $(-1)^{s-1}$, which vanishes unless $s=l+1+2n$. The inner sum is thus a contour integral of $e^{-xs}\,d\ln\Lambda_l/ds$ around the right half-plane. Put $\Lambda_l/\cos\nu=1+g_l$, which tends to 1 far away between the poles. Moving the contour to $s=i\tau$ and integrating by parts gives

$$\sum_n\left(e^{-xu_{ln}}-e^{-xv_{ln}}\right)=-\frac x\pi\int_0^\infty d\tau\,\cos(x\tau)\ln[1+g_l(i\tau)].$$

Taking $x\to0$ term by term,

$$B_{aab}(0)=-\frac1\pi\sum_l\left(l+\tfrac12\right)\int_0^\infty d\tau\,\ln[1+g_l(i\tau)].$$

### 5. A fast-converging form

On the imaginary axis

$$g_l(i\tau)=\frac{(-1)^l}{\sin\nu\cos\nu}\int_0^\nu d\varphi\,P_l\!\left(\frac{\sin\varphi}{\sin\nu}\right)K_l,$$

with $K_l=\cosh\tau\varphi/\cosh(\pi\tau/2)$ for even $l$ and $K_l=\sinh\tau\varphi/\sinh(\pi\tau/2)$ for odd $l$. Setting $t=e^w$ in the radial integral gives the equivalent form

$$g_l(i\tau)=\frac{(-1)^l}{\pi\sin\nu\cos\nu}\int_{-\infty}^{\infty}dw\,\cos(\tau w)\,Q_l\!\left(\frac{\cosh w}{\sin\nu}\right),$$

where $Q_l$ is the Legendre function of the second kind.

Since $Q_l$ is positive and decreases with $l$, $|g_l(i\tau)|\le|g_1(0)|$ for $l\ge1$. For Dy–Dy–K $|g_1(0)|=$ 0.406, and for K–K–Dy it is 0.0438; both are below 1. Also $g_0(i\tau)>0$. The logarithm is therefore real, and no root lies on the imaginary axis.

Fourier inversion gives $\int_0^\infty g_l\,d\tau=(-1)^lQ_l(1/\sin\nu)/(\sin\nu\cos\nu)$. Heine's formula at argument $-1$, $\sum_l(2l+1)(-1)^lQ_l(y)=1/(1+y)$ for $y>1$, sums these linear terms:

$$\boxed{B_{aab}(0)=-\frac{1}{2\pi\cos\nu\,(1+\sin\nu)}+\frac1\pi\sum_l\left(l+\tfrac12\right)\int_0^\infty d\tau\,\bigl[g_l-\ln(1+g_l)\bigr]}$$

**Equal-mass check.** For $m_a=m_b$, $\nu=\pi/6$. Define $b_n$ by $\ln\Xi/V=(2/\lambda^3)\sum_nb_nz^n$ at equal fugacities. Then $\Delta b_3=3^{3/2}B_{aab}(0)=$ −0.3551. Adding the free value $3^{-5/2}$ gives $b_3=$ −0.2910.

### 6. Numbers

I sum $l=0$ to 7. For Dy–Dy–K the $l=7$ term of the remaining sum is 6.8 × 10⁻⁶, less than a thousandth of $B_{DDK}$.

| Cluster | $\nu$ (rad) | $B_{aab}(0)$ | $\lambda_M$ (nm) | $C_{aab}$ (cm⁻³) |
|---|---|---|---|---|
| Dy–Dy–K | 0.929 | 0.0408 | 130 | 1.87 × 10¹³ |
| K–K–Dy | 0.200 | −0.0990 | 159 | −2.46 × 10¹³ |

The pair coefficient is $C_{KD}=$ 9.47 × 10¹³ cm⁻³.

The free gases contribute

$$P_{\rm free}=k_BT\sum_{i=K,D}\frac1{\lambda_i^3}\left(z_i-\frac{z_i^2}{2^{5/2}}+\frac{z_i^3}{3^{5/2}}\right),$$

with $\lambda_K=$ 390 nm and $\lambda_D=$ 195 nm. Multiplying each mixed coefficient by $k_BT$ and its fugacities gives:

| Contribution | Pressure (Pa) |
|---|---|
| free gases, through third order | 2.09 × 10⁻¹⁰ |
| $k_BT\,C_{KD}z_Kz_D$ | 3.27 × 10⁻¹¹ |
| $k_BT\,C_{DDK}z_D^2z_K$ | 1.29 × 10⁻¹² |
| $k_BT\,C_{KKD}z_K^2z_D$ | −2.12 × 10⁻¹² |
| **total** | **2.41 × 10⁻¹⁰** |

So $C_{DDK}=$ 1.87 × 10¹³ cm⁻³, $C_{KKD}=$ −2.46 × 10¹³ cm⁻³ and $P=$ 2.41 × 10⁻¹⁰ Pa. The two third-order coefficients have opposite signs: at fixed temperature and fugacities, the Dy–Dy–K term raises the pressure and the K–K–Dy term lowers it.